# When a temperature-accelerated dynamics search may stop, and its error probability: test program

```python
"""Stop time of temperature-accelerated dynamics (TAD).

Result under test: with rates k = nu*exp(-E/kT), nu >= nu_min, and t_short the
earliest extrapolated low-temperature escape seen so far, the hot search may stop at
    t_stop = (L/nu_min) * (nu_min*t_short/L)**(T_low/T_high),   L = ln(1/delta),
(or at t_short if that is smaller), and the complete algorithm then accepts a
wrong first escape with probability at most delta per basin visit.
Symbols: E barrier (eV), nu prefactor (1/s), beta = 1/kT (1/eV), times in s.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

KB = const.k / const.e          # eV/K
T_LOW, T_HIGH = 400.0, 800.0
BETA_L, BETA_H = 1 / (KB * T_LOW), 1 / (KB * T_HIGH)
NU_MIN, DELTA = 1e12, 0.05
NAMES = ["hop", "exchange", "row crossing"]
BARRIER = np.array([0.65, 0.80, 0.95])
PREFACTOR = np.array([1e12, 5e13, 1e13])


def stop_time(t_short, beta_l=BETA_L, beta_h=BETA_H, nu_min=NU_MIN, delta=DELTA):
    scale = math.log(1 / delta) / nu_min
    return np.minimum(scale * (t_short / scale) ** (beta_h / beta_l), t_short)


def tad_batch(nu, barrier, n, rng, beta_l=BETA_L, beta_h=BETA_H,
              nu_min=NU_MIN, delta=DELTA):
    """Many TAD searches; returns accepted time, true first time, hot time used."""
    hot = rng.exponential(size=(n, len(nu))) / (nu * np.exp(-beta_h * barrier))
    cold = hot * np.exp(barrier * (beta_l - beta_h))
    order = np.argsort(hot, axis=1)
    hot = np.take_along_axis(hot, order, axis=1)
    cold = np.take_along_axis(cold, order, axis=1)
    best = np.minimum.accumulate(cold, axis=1)
    stop = stop_time(best, beta_l, beta_h, nu_min, delta)
    following = np.hstack([hot[:, 1:], np.full((n, 1), np.inf)])
    last = np.argmax(following > stop, axis=1)
    rows = np.arange(n)
    used = np.maximum(hot[rows, last], stop[rows, last])
    return best[rows, last], best[:, -1], used


def error_bound(nu, barrier, beta_l, nu_min, delta):
    k = nu * np.exp(-beta_l * barrier)
    p = k / k.sum()
    return float(np.sum(p * delta ** (nu / nu_min / p)))


def two_path_error(rho, log_g, r, nu_ratio, delta):
    """Probability that the lower-barrier path wins at T_low but is missed.
    rho: competitor rate / its rate at T_low; log_g: barrier gap*(beta_l-beta_h);
    nu_ratio: its prefactor / nu_min."""
    x0 = nu_ratio * math.log(1 / delta)

    def integrand(x):
        window = min(log_g, (1 - r) / r * math.log(x / x0), 600.0)
        return math.exp(-x) * (math.exp(-rho * x)
                               - math.exp(-rho * x * math.exp(window)))
    edges = [x0, 1.02 * x0, 1.3 * x0, 3 * x0, 3 * x0 + 60]
    return sum(quad(integrand, a, b, limit=400)[0]
               for a, b in zip(edges[:-1], edges[1:]))


rng = np.random.default_rng(7)
k_low = PREFACTOR * np.exp(-BETA_L * BARRIER)
k_high = PREFACTOR * np.exp(-BETA_H * BARRIER)
K_low, K_high = k_low.sum(), k_high.sum()
share_low, share_high = k_low / K_low, k_high / K_high

# Stop time from its definition: the least hot time at which every pathway that
# could still pre-empt t_short has survival probability at most delta.
T_SHORT = 1e-4


def worst_survival(t):
    e_grid = np.linspace(0, math.log(T_SHORT / t) / (BETA_L - BETA_H), 2001)
    nu_grid = np.geomspace(NU_MIN, 1e3 * NU_MIN, 7)[:, None]
    return np.max(np.exp(-nu_grid * np.exp(-BETA_H * e_grid) * t))


log_t = brentq(lambda y: worst_survival(math.exp(y)) - DELTA,
               math.log(1e-13), math.log(0.99 * T_SHORT), xtol=1e-13)
t_definition = math.exp(log_t)
t_stop = float(stop_time(T_SHORT))
assert abs(t_definition / t_stop - 1) < 1e-8
L = math.log(1 / DELTA)
e_star = math.log(NU_MIN * T_SHORT / L) / BETA_L

# Fixed t_short: one hidden pathway stays below delta, many together need not.
e_scan = np.linspace(0, e_star, 4001)
single = np.max(np.exp(-NU_MIN * np.exp(-BETA_H * e_scan) * t_stop)
                - np.exp(-NU_MIN * np.exp(-BETA_L * e_scan) * T_SHORT))
N_HIDDEN = 20
many = 1 - (1 - single) ** N_HIDDEN
assert single < DELTA < many

# Large sample of complete searches for the example.
N_BATCH = 1_000_000
accepted, true_first, used = tad_batch(PREFACTOR, BARRIER, N_BATCH, rng)
miss = np.mean(accepted > true_first)
bias = np.mean(accepted - true_first)
bound = error_bound(PREFACTOR, BARRIER, BETA_L, NU_MIN, DELTA)
assert 0 < miss <= bound + 5 * math.sqrt(bound / N_BATCH)

# Event-by-event hot simulation with one common clock and repeated escapes.
rand = random.Random(3)
N_RUNS = 20000
weights = np.cumsum(share_high).tolist()
stretch = np.exp(BARRIER * (BETA_L - BETA_H)).tolist()
wins, times, hot_cost, story = np.zeros(3), [], [], None
for _ in range(N_RUNS):
    t, best, winner, stop, seen, log = 0.0, math.inf, -1, math.inf, set(), []
    while True:
        t_next = t + rand.expovariate(K_high)
        if t_next > stop:
            break
        t = t_next
        u = rand.random()
        path = 0 if u < weights[0] else (1 if u < weights[1] else 2)
        if path in seen:
            continue
        seen.add(path)
        t_cold = t * stretch[path]
        if t_cold < best:
            best, winner = t_cold, path
            stop = float(stop_time(best))
        log.append((t, path, t_cold, stop))
        t_new = t
    wins[winner] += 1
    times.append(best)
    hot_cost.append(max(t_new, stop))
    if story is None and winner != log[0][1]:
        story = (log, winner, best, hot_cost[-1])
fraction = wins / N_RUNS
sigma = np.sqrt(share_low * (1 - share_low) / N_RUNS)
assert np.all(np.abs(fraction - share_low) < 4 * sigma + miss)
assert abs(np.mean(times) - 1 / K_low) < 4 * np.std(times) / math.sqrt(N_RUNS) + bias
assert abs(np.mean(hot_cost) / np.mean(used) - 1) < 0.03
assert abs(share_high[0] - share_low[0]) > 0.2   # first hot event would mislead

# Two-pathway integral against sampling; only the lower barrier can be missed.
N_TWO = 1_000_000
acc2, true2, _ = tad_batch(PREFACTOR[:2], BARRIER[:2], N_TWO, rng)
miss2 = np.mean(acc2 > true2)
gap = (BARRIER[1] - BARRIER[0]) * (BETA_L - BETA_H)
integral2 = two_path_error(k_low[1] / k_low[0], gap, BETA_H / BETA_L,
                           PREFACTOR[0] / NU_MIN, DELTA)
assert abs(miss2 - integral2) < 5 * math.sqrt(integral2 / N_TWO)

# Sharpness: slow competitor and small T_low/T_high drive the error to delta.
ratios = [0.5, 0.1, 0.01, 0.001]
sharp = [two_path_error(1e-3, math.inf, r, 1.0, DELTA) / DELTA for r in ratios]
assert all(a < b for a, b in zip(sharp, sharp[1:])) and 0.95 < sharp[-1] < 1

# Global bound on random catalogues, some with prefactors below the floor.
N_CAT, N_EACH, largest, largest_valid = 60, 40000, 0.0, 0.0
for c in range(N_CAT):
    m = int(rng.integers(2, 8))
    low_exp = 0.0 if c % 2 == 0 else -1.0
    nu = NU_MIN * 10 ** rng.uniform(low_exp, 2, m)
    e = rng.uniform(0.3, 0.6, m)
    b_h = BETA_L * rng.uniform(0.1, 0.7)
    a, b, _ = tad_batch(nu, e, N_EACH, rng, beta_h=b_h, delta=0.3)
    err = np.mean(a > b)
    limit = error_bound(nu, e, BETA_L, NU_MIN, 0.3)
    assert err <= limit + 5 * math.sqrt(limit / N_EACH) + 5 / N_EACH
    largest = max(largest, err)
    if c % 2 == 0:
        largest_valid = max(largest_valid, err)
assert 0 < largest_valid < 0.3

# A floor assumed ten times too high breaks the promise.
a, b, _ = tad_batch(PREFACTOR, BARRIER, 400000, rng, nu_min=10 * NU_MIN)
miss_bad = np.mean(a > b)
bound_bad = error_bound(PREFACTOR, BARRIER, BETA_L, 10 * NU_MIN, DELTA)
assert DELTA < miss_bad < bound_bad

# Sizes of neglected effects (rough Ge inputs; cosine profile for the hop).
MASS, HOP_LENGTH, OPTICAL = 72.6 * const.atomic_mass, 0.4e-9, 9e12
e_joule = BARRIER[0] * const.e
stiffness = 2 * math.pi ** 2 * e_joule / HOP_LENGTH ** 2
omega = math.sqrt(stiffness / MASS)


def anharmonic(temp):
    kt = const.k * temp
    full = quad(lambda x: math.exp(-e_joule / (2 * kt)
                                   * (1 - math.cos(2 * math.pi * x))), -0.5, 0.5)[0]
    return math.sqrt(2 * math.pi * kt / stiffness) / (full * HOP_LENGTH)


def half_quantum(w, temp):
    return const.hbar * w / (2 * const.k * temp)


def hop_quantum(temp):
    h = half_quantum(omega, temp)
    return math.sinh(h) / math.sin(h)


def lost_mode(temp):
    h = half_quantum(2 * math.pi * OPTICAL, temp)
    return math.sinh(h) / h


SHIFT, MEMORY, FLUX, SITES = 0.010, 1e-12, 0.1, 100
print(f"T_low, T_high: {T_LOW:.0f}, {T_HIGH:.0f} K; ratio r = {T_LOW/T_HIGH:.2f}")
print(f"kT at T_low, T_high: {1/BETA_L:.5f}, {1/BETA_H:.5f} eV")
print(f"nu_min = {NU_MIN:.1e} 1/s; delta = {DELTA}; L = {L:.4f}")
print(f"L/nu_min = {L/NU_MIN*1e12:.4f} ps")
for i, name in enumerate(NAMES):
    print(f"{name}: E = {BARRIER[i]:.2f} eV, nu = {PREFACTOR[i]:.1e} 1/s, "
          f"k_low = {k_low[i]:.4g} 1/s, k_high = {k_high[i]:.4g} 1/s")
    print(f"  share at T_low {share_low[i]:.4f}, at T_high {share_high[i]:.4f}, "
          f"TAD event simulation {fraction[i]:.4f}")
print(f"Given t_short = {T_SHORT*1e6:.1f} us: nu_min*t_short/L = {NU_MIN*T_SHORT/L:.4e}")
print(f"  t_stop formula = {t_stop*1e9:.4f} ns")
print(f"  t_stop from definition = {t_definition*1e9:.4f} ns")
print(f"  E* = {e_star:.4f} eV; t_short/t_stop = {T_SHORT/t_stop:.1f}")
print(f"  t_stop if delta = 0.01: {stop_time(T_SHORT, delta=0.01)*1e9:.3f} ns")
print(f"  t_stop if nu_min = 1e11 1/s: {stop_time(T_SHORT, nu_min=1e11)*1e9:.3f} ns")
print(f"  fixed t_short, largest pre-emption chance of 1 hidden path: {single:.4f}")
print(f"  same for {N_HIDDEN} such hidden paths: {many:.4f}")
print("One search (first simulated one whose winner was not seen first):")
for t, path, t_cold, stop in story[0]:
    print(f"  hot {t*1e9:.3f} ns {NAMES[path]}: cold {t_cold*1e6:.3f} us, "
          f"t_stop now {stop*1e9:.3f} ns")
print(f"  accepted {NAMES[story[1]]} at {story[2]*1e6:.3f} us; "
      f"search ended at {story[3]*1e9:.3f} ns")
print(f"Mean low-T escape time: exact {1e6/K_low:.2f} us, "
      f"event simulation {np.mean(times)*1e6:.2f} us ({N_RUNS} runs)")
print(f"Mean hot time per search: {np.mean(used)*1e9:.2f} ns; "
      f"mean gain {np.mean(accepted)/np.mean(used):.0f}")
print(f"Wrong-escape probability: sampled {miss:.5f}, bound {bound:.5f}")
print(f"Hop and exchange only: sampled {miss2:.5f}, integral {integral2:.5f}")
print("Error/delta, slow competitor (rate ratio 0.001), by r: "
      + ", ".join(f"{r}: {s:.4f}" for r, s in zip(ratios, sharp)))
print(f"{N_CAT} random catalogues, delta 0.3: largest error {largest_valid:.4f} "
      f"(floor valid), {largest:.4f} (all)")
print(f"Floor assumed 10x too high: error {miss_bad:.4f}, bound {bound_bad:.4f}")
print("Neglected effects, rough Ge inputs:")
print(f"  mass 72.6 u, hop length {HOP_LENGTH*1e9:.1f} nm: "
      f"hop frequency {omega/(2*math.pi)*1e-12:.3f} THz")
print(f"  hop quantum rate factor: {hop_quantum(T_LOW):.5f} at T_low, "
      f"{hop_quantum(T_HIGH):.5f} at T_high")
print(f"  one {OPTICAL*1e-12:.0f} THz mode lost at saddle: {lost_mode(T_LOW):.4f} "
      f"at T_low, {lost_mode(T_HIGH):.4f} at T_high")
print(f"  anharmonic rate factor: {anharmonic(T_LOW):.4f} at T_low, "
      f"{anharmonic(T_HIGH):.4f} at T_high")
print(f"  barrier {SHIFT*1e3:.0f} meV lower in hot crystal: hot rate factor "
      f"{math.exp(SHIFT*BETA_H):.4f}")
print(f"  escapes per {MEMORY*1e12:.0f} ps memory time at T_high: {K_high*MEMORY:.2e}")
print(f"  deposits during mean wait ({FLUX} ML/s, {SITES} sites): "
      f"{FLUX*SITES/K_low:.2e}")
print("verified")
```

Running it gives:

```
T_low, T_high: 400, 800 K; ratio r = 0.50
kT at T_low, T_high: 0.03447, 0.06894 eV
nu_min = 1.0e+12 1/s; delta = 0.05; L = 2.9957
L/nu_min = 2.9957 ps
hop: E = 0.65 eV, nu = 1.0e+12 1/s, k_low = 6462 1/s, k_high = 8.039e+07 1/s
  share at T_low 0.6076, at T_high 0.1470, TAD event simulation 0.6068
exchange: E = 0.80 eV, nu = 5.0e+13 1/s, k_low = 4163 1/s, k_high = 4.562e+08 1/s
  share at T_low 0.3914, at T_high 0.8341, TAD event simulation 0.3925
row crossing: E = 0.95 eV, nu = 1.0e+13 1/s, k_low = 10.73 1/s, k_high = 1.036e+07 1/s
  share at T_low 0.0010, at T_high 0.0189, TAD event simulation 0.0008
Given t_short = 100.0 us: nu_min*t_short/L = 3.3381e+07
  t_stop formula = 17.3082 ns
  t_stop from definition = 17.3082 ns
  E* = 0.5971 eV; t_short/t_stop = 5777.6
  t_stop if delta = 0.01: 21.460 ns
  t_stop if nu_min = 1e11 1/s: 54.733 ns
  fixed t_short, largest pre-emption chance of 1 hidden path: 0.0144
  same for 20 such hidden paths: 0.2514
One search (first simulated one whose winner was not seen first):
  hot 0.497 ns exchange: cold 54.450 us, t_stop now 12.772 ns
  hot 3.138 ns hop: cold 39.038 us, t_stop now 10.814 ns
  accepted hop at 39.038 us; search ended at 10.814 ns
Mean low-T escape time: exact 94.02 us, event simulation 95.13 us (20000 runs)
Mean hot time per search: 14.89 ns; mean gain 6325
Wrong-escape probability: sampled 0.00140, bound 0.00439
Hop and exchange only: sampled 0.00150, integral 0.00146
Error/delta, slow competitor (rate ratio 0.001), by r: 0.5: 0.0017, 0.1: 0.1469, 0.01: 0.8477, 0.001: 0.9804
60 random catalogues, delta 0.3: largest error 0.0255 (floor valid), 0.1767 (all)
Floor assumed 10x too high: error 0.1878, bound 0.3711
Neglected effects, rough Ge inputs:
  mass 72.6 u, hop length 0.4 nm: hop frequency 1.643 THz
  hop quantum rate factor: 1.00324 at T_low, 1.00081 at T_high
  one 9 THz mode lost at saddle: 1.0493 at T_low, 1.0122 at T_high
  anharmonic rate factor: 0.9860 at T_low, 0.9701 at T_high
  barrier 10 meV lower in hot crystal: hot rate factor 1.1561
  escapes per 1 ps memory time at T_high: 5.47e-04
  deposits during mean wait (0.1 ML/s, 100 sites): 9.40e-04
verified
```
